# Relativistic Pb 6s lowering and the conduction edges of PbO2 and SnO2

## The physical question

Tin dioxide is a transparent wide-gap semiconductor. Lead dioxide in its β form has the same rutile structure and the same number of valence electrons, yet it is dark, conducts well, and has a much lower conduction-band edge. In both oxides the empty states at the edge come largely from the metal s orbital, Sn 5s or Pb 6s. A nonrelativistic atomic calculation puts Pb 6s slightly *above* Sn 5s, which is the wrong direction. Relativity reverses the order. In the model below, which uses neutral-atom levels and couplings that fall as the inverse square of the bond length, it supplies about 70% of the difference between the two edges, and the remainder comes from the longer Pb–O bond, whose effect is partly offset by the higher nonrelativistic Pb 6s level.

"Edge" here means the lowest empty level at the zone centre, on an energy scale fixed by common oxygen levels. It is not the band gap, which also depends on the valence band.

## Why an s electron feels relativity

Atomic equations are in Hartree units (\(\hbar=m=e=1\), \(c\approx137\)), with \(E\) excluding the rest energy. The Dirac equation for an s state in a spherical potential \(V(r)\) has a large radial component \(P/r\) and a small one \(Q/r\). With \(q=cQ\) it reads

\[
P'=\frac Pr+\left[2+\frac{E-V}{c^2}\right]q,\qquad
q'=-\frac qr-(E-V)P. \tag{1}
\]

An s state has no orbital angular momentum, so spin–orbit coupling is absent and the scalar-relativistic and Dirac equations coincide. When \(1/c^2\to0\), the first equation gives \(q=(P'-P/r)/2\). Differentiating,

\[
q'+\frac qr=\frac12\left(P''-\frac{P'}r+\frac P{r^2}\right)+\frac12\left(\frac{P'}r-\frac P{r^2}\right)=\frac{P''}2 ,
\]

and the second equation becomes \(-P''/2+VP=EP\), the Schrödinger equation for an s state. Relativity enters through the bracket in (1), which acts as twice a local mass \(1+(E-V)/2c^2\). The electron is heavier where its local kinetic energy \(E-V\) is large.

The resulting shift in a fixed potential can be found without perturbation theory. Let \(P_0,q_0,E_0\) solve (1) with \(1/c^2=0\). The four terms in the derivative of \(Pq_0-P_0q\) are

\[
\begin{aligned}
P'q_0&=\frac{Pq_0}{r}+2qq_0+\frac{E-V}{c^2}qq_0, & Pq_0'&=-\frac{Pq_0}{r}-(E_0-V)PP_0,\\
-P_0'q&=-\frac{P_0q}{r}-2qq_0, & -P_0q'&=\frac{P_0q}{r}+(E-V)PP_0 .
\end{aligned}
\]

The terms in \(1/r\), the terms \(2qq_0\) and the terms \(V PP_0\) cancel, leaving

\[
(Pq_0-P_0q)'=\frac{E-V}{c^2}\,qq_0+(E-E_0)PP_0 .
\]

For a bound state \(Pq_0-P_0q\) vanishes at the nucleus and at infinity. Integration gives

\[
E-E_0=-\frac1{c^2}\,\frac{\int_0^\infty (E-V)\,q\,q_0\,dr}{\int_0^\infty P\,P_0\,dr}. \tag{2}
\]

With the overlap in the denominator chosen positive, regions where \(E>V\) and \(q,q_0\) have the same sign lower the level.

A one-electron ion shows that the factors are right. To leading order \(q\) and \(P\) may be replaced by \(q_0\) and \(P_0\). For 1s, \(P_0\propto re^{-Zr}\), so \(q_0=-ZP_0/2\). With \(E_0=-Z^2/2\) and \(\langle1/r\rangle=Z\), (2) gives \(-(Z^2/4c^2)(-Z^2/2+Z^2)=-Z^4/8c^2\), the known leading relativistic correction.

For a valence s state, a semiclassical estimate shows where the shift arises. Let \(p=\sqrt{2(E-V)}\) be the local momentum. Where \(pr\gg1\), the averaged charge density \(P_0^2\) varies as \(1/p\), and \(q_0\approx P_0'/2\) makes \(q_0^2\) vary as \(p\). The integrand of (2) then varies as \(p^3\). The charge favours slow regions, whereas the shift favours fast ones, deep in the core. The estimate gives only this direction: in Sn and Pb about 90% of the shift comes from the innermost region with \(pr<2\), where the condition \(pr\gg1\) does not hold.

## How large the atomic effect is

The atoms were computed in the local density approximation (Slater exchange, VWN correlation), spherical and without spin polarization, with a point nucleus. The Breit interaction, quantum-electrodynamic corrections and relativistic corrections to exchange are left out. These eigenvalues are not ionization energies; they are compared with one another at one level of theory. The relativistic levels depend slightly on the scheme. The table uses the spin-free Dirac equation, while a Koelling–Harmon treatment on a radial grid gives −10.81 and −12.32 eV. Relativistic exchange would raise the levels by about 0.03 eV (Sn) and 0.06 eV (Pb). For a fixed configuration the Pb 6s shift is therefore uncertain by roughly 0.05 eV. The configuration matters more. The full Dirac atom with the two valence p electrons averaged over both j levels gives −10.80 and −12.27 eV, but with both in p₁/₂ it gives −10.58 and −11.50 eV.

| Quantity | Sn 5s | Pb 6s |
|---|---:|---:|
| Nonrelativistic level (eV) | −10.05 | −9.72 |
| Scalar-relativistic level (eV) | −10.80 | −12.27 |
| Direct shift (eV) | −1.45 | −4.99 |
| Indirect shift (eV) | +0.70 | +2.44 |
| Total shift (eV) | −0.75 | −2.55 |

As a test of these levels, (1) was integrated outward at energies 0.001 hartree (0.027 eV) below and above each one. The solution had \(n-1\) nodes below and \(n\) above, as an eigenvalue in that interval requires.

The direct shift is (2) in the nonrelativistic self-consistent potential. For lead, 97.8% of it comes from within 0.1 bohr (0.0053 nm) of the nucleus, where the nonrelativistic 6s orbital has 0.05% of its charge. For tin the figures are 93.1% and 0.10%. A valence level can therefore be strongly relativistic although its electron spends very little time near the nucleus.

The indirect shift is the remainder, caused by the change of the self-consistent density. It cancels about half of the direct shift in both atoms. The split depends on the potential held fixed: in the relativistic potential the direct shifts are −1.38 and −4.31 eV, and the cancelled fractions are 45% and 41%. In lead the contraction of the 6s shell itself, whose electrostatic self-repulsion is part of the LDA potential, contributes about +1.4 eV, the core s and p shells about +1.5 eV and 6p about +0.3 eV, while the d and f shells contribute about −0.7 eV. In tin the 5s shell gives about +0.4 eV, the core s and p shells +0.4 eV and the d shells −0.2 eV. The mean radius falls from 0.138 to 0.122 nm for Pb 6s, and from 0.131 to 0.126 nm for Sn 5s.

Pb 6s thus moves from 0.33 eV above Sn 5s to 1.47 eV below it. The reversal survives a drastic change of charge state: the empty s level of Pb⁴⁺ lies 1.99 eV above that of Sn⁴⁺ without relativity and 1.78 eV below it with relativity. The metal in the oxide is not a bare 4+ ion, so this is a limiting case and not a better estimate of the crystal.

## How the atomic shift reaches the band edge

The crystal model keeps one s orbital per metal, the 2s and 2p orbitals of oxygen, and nearest metal–oxygen couplings. The 2s and 2p levels, −23.76 and −9.20 eV, are those of the scalar-relativistic oxygen atom and are held fixed throughout. Harrison's coefficients give the couplings \(V=-1.32\,\hbar^2/(md^2)\) to O 2s and \(V_{sp}=1.42\,\hbar^2/(md^2)\) to O 2p, for bond length \(d\).

A rutile cell holds two metals and four oxygens, and each oxygen has three metal neighbours. At the zone centre take the in-phase combination \((s_1+s_2)/\sqrt2\). Every oxygen 2s orbital couples to it with strength \(3V/\sqrt2\). The normalized sum of the four oxygen orbitals, with amplitude 1/2 on each, therefore couples with

\[
4\cdot\frac12\cdot\frac{3V}{\sqrt2}=3\sqrt2\,V .
\]

The three bonds of an oxygen lie in a plane, at angles of roughly 100°, 130° and 130° to one another. Their unit vectors largely cancel, leaving a sum of length about one quarter, and the O 2p couplings cancel to the same extent. Neglecting what is left of them gives \((E-E_s)(E-E_{2s})=18V^2\), whose upper root is

\[
E_c\simeq\frac{E_s+E_{2s}}2+\sqrt{\left(\frac{E_s-E_{2s}}2\right)^2+18V^2}. \tag{3}
\]

For SnO₂, \(V=-2.38\) eV, and

\[
E_c\simeq-17.28+\sqrt{6.48^2+18(2.38)^2}\approx-5.28\ \text{eV}.
\]

The full 18-orbital matrix gives −5.12 eV; the incomplete cancellation of the O 2p couplings raises the edge by 0.16 eV. For PbO₂, with \(V=-2.15\) eV, the corresponding values are −7.22 and −7.01 eV.

The out-of-phase metal combination lies higher. For it one bond vector enters with reversed sign, so the O 2p couplings add instead of cancelling. On a 5 × 5 × 5 grid from the zone centre to the zone boundaries, no point had a lower edge than the centre in either oxide.

To see how much of an atomic shift is passed on, write \(E_c=\mathbf c^\dagger H\mathbf c\) with \(\mathbf c^\dagger\mathbf c=1\). When \(E_s\) changes, the terms from the change of \(\mathbf c\) add up to \(E_c\,d(\mathbf c^\dagger\mathbf c)=0\). Only the two metal diagonal elements of \(H\) depend on \(E_s\), hence

\[
\frac{dE_c}{dE_s}=|c_{s_1}|^2+|c_{s_2}|^2=w, \tag{4}
\]

where \(w\) is the metal weight of the edge state. In PbO₂ it falls from 0.784 to 0.702 when relativity is included. Most of the lost weight goes to O 2p, whose share rises from 0.03 to 0.09 as the edge drops toward that level; the O 2s share rises only from 0.19 to 0.21. The mean weight, 0.743, times −2.55 eV gives −1.90 eV; direct calculation gives −1.91 eV.

## Separating relativity from bond length

| Metal level used | SnO₂ edge (eV) | PbO₂ edge (eV) | Difference (eV) |
|---|---:|---:|---:|
| Nonrelativistic | −4.55 | −5.10 | −0.54 |
| Scalar relativistic | −5.12 | −7.01 | −1.89 |

Each crystal keeps its geometry in this comparison. Relativity contributes \(-1.89-(-0.54)\approx-1.35\) eV, or 71% of the difference. A real nonrelativistic PbO₂ would also relax its bonds, an effect not included here.

The difference that remains without relativity comes from the bonds. The mean bond is 0.206 nm in SnO₂ and 0.216 nm in PbO₂, and a longer bond weakens the antibonding push from O 2s. Putting the relativistic Sn level into the PbO₂ geometry lowers the edge by 0.81 eV. Without relativity this gain is partly cancelled, because Pb 6s then lies above Sn 5s.

Scaling all couplings by 0.8 or 1.2 changes the total difference to −1.61 or −2.08 eV, while the relativistic part stays at −1.28 or −1.32 eV. The share of relativity thus ranges from about 80% to 63%. Under this scaling the size of its contribution is steadier than its share. Other choices matter as much or more. Couplings falling as \(d^{-3}\) or \(d^{-4}\), matched at the SnO₂ bond, lower the share to 60% or 53%. Using the level differences of the 4+ ions, with the relativistic Sn level held fixed, raises the relativistic part to about −2.9 eV, more than the whole difference of −2.1 eV. That case leaves out the Madelung potential that goes with charged ions. For point charges of +4 and −2 the larger PbO₂ lattice lowers the metal level relative to oxygen by a further 3.3 eV, which is not a relativistic effect; including it gives −1.9 eV out of −3.7 eV, or 51%. With metal charge +2 the share is 59%. Dirac levels of atoms with both valence p electrons in p₁/₂ give a relativistic part of −0.96 eV out of −1.51 eV, or 64%. Relativity supplied half or more of the difference in each of these cases, but combined changes can bring it lower: the p₁/₂ levels together with the \(d^{-4}\) law give 44%. In short, the figure of 71% belongs to neutral-atom levels and the \(d^{-2}\) law.

## Comparison with real oxides

The lattice parameters are rough typical values: \(a=0.474\), \(c=0.319\) nm for SnO₂ and \(a=0.496\), \(c=0.338\) nm for PbO₂. Measured from the nonbonding O 2p level, the model edges lie 4.1 and 2.2 eV higher. The gap of SnO₂ is roughly 3.6 eV, but that of PbO₂ is far below 2.2 eV, so the model must not be used to predict it. Oxygen–oxygen coupling, charge transfer and the electrostatic potential of the crystal are missing. Real PbO₂ is also heavily n-type. At a rough carrier density of \(10^{21}\) cm⁻³, a spherical Fermi surface has \(k_F=3.09\) nm⁻¹, where the model band has risen 1.21 eV along \(a\) and 0.84 eV along \(c\). Adding Pb 6p orbitals at the atomic level of −3.7 eV with Harrison couplings leaves the edge unchanged but reduces these rises to about 0.6 and 0.77 eV. Counting the states of the anisotropic band puts the Fermi level 1.04 eV above the edge without 6p and 0.66 eV with it. Filling can therefore move the Fermi level by roughly 0.7 to 1.0 eV, which is of the same order as the relativistic part of the edge difference. By comparison, a finite nucleus raises Pb 6s by only of the order of 10 meV, and the thermal energy at 300 K is 26 meV.

## What to do in practice

- **Treat lead relativistically.** Use a scalar-relativistic all-electron method or a pseudopotential generated from relativistic atoms. A nonrelativistic treatment misplaces the PbO₂ edge by about 1.9 eV in this model. Tin is not exempt: the SnO₂ edge is misplaced by about 0.6 eV.
- **Know what spin–orbit coupling can change.** The metal sites are inversion centres. At the zone centre the in-phase s state is even and metal p states are odd, so Pb 6p and its spin–orbit splitting do not mix into the edge. At general points away from the centre this protection is lost, but in the model extended by Pb 6p the spin–orbit shift of the band at \(k_F\) is only a few meV.
- **Separate edge from filling.** Before reading a band edge from an optical onset or a work function, measure the carrier density and correct for the occupied part of the band. This correction alone is not enough. A work function also depends on the surface dipole. An optical onset measures a transition energy and depends on selection rules. When oxygen–oxygen coupling is added, the highest O 2p state at the zone centre is even, like the edge, so the transition between them is dipole-forbidden there. Only this symmetry label should be taken from the extended model, because Harrison oxygen–oxygen couplings push that state above the metal s state and close the gap. The rule is exact only at the centre; near \(k_F\), where a filled band starts to absorb, the transition can be weakly allowed.
- **Check the valence state.** The argument needs an empty metal s band, as in the dioxides. In divalent PbO or SnO the metal s shell is formally filled, and lowering it does not lower the conduction edge in the same way.

The values of the main calculation are in the numerical output below.

## Computed values

```
Sn 5s level NR, SR: -10.051, -10.804 eV
Sn 5s total shift: -0.753 eV
Sn 5s direct, indirect shift: -1.451, 0.697 eV
Sn 5s mean radius NR, SR: 0.1314, 0.1261 nm
Sn direct shift from r<0.1 bohr: 93.1 %
Sn 5s charge in r<0.1 bohr: 0.10 %
Pb 6s level NR, SR: -9.720, -12.271 eV
Pb 6s total shift: -2.552 eV
Pb 6s direct, indirect shift: -4.991, 2.440 eV
Pb 6s mean radius NR, SR: 0.1381, 0.1221 nm
Pb direct shift from r<0.1 bohr: 97.8 %
Pb 6s charge in r<0.1 bohr: 0.05 %
0.1 bohr = 0.00529 nm
Pb 6s minus Sn 5s NR, SR: 0.331, -1.467 eV
Sn4+ empty s level NR, SR: -44.838, -46.663 eV
Pb4+ empty s level NR, SR: -42.847, -48.439 eV
Pb4+ minus Sn4+ NR, SR: 1.991, -1.777 eV
O 2s, O 2p levels SR: -23.757, -9.200 eV
SnO2 rough a, c: 0.474, 0.319 nm; u = 0.306
SnO2 mean bond: 0.2056 nm
SnO2 M s-O 2s coupling V: -2.380 eV
SnO2 edge NR, SR: -4.554, -5.121 eV
SnO2 two-level edge SR: -5.284 eV
SnO2 metal weight NR, SR: 0.760, 0.743
PbO2 rough a, c: 0.496, 0.338 nm; u = 0.307
PbO2 mean bond: 0.2161 nm
PbO2 M s-O 2s coupling V: -2.153 eV
PbO2 edge NR, SR: -5.099, -7.010 eV
PbO2 two-level edge SR: -7.224 eV
PbO2 metal weight NR, SR: 0.784, 0.702
PbO2 minus SnO2 edge NR, SR: -0.544, -1.890 eV
Relativistic part of edge difference: -1.345 eV
Relativistic share of edge difference: 71.2 %
Edge with Sn SR level in PbO2 geometry: -5.935 eV
Bond-length effect at fixed Sn level: -0.814 eV
Couplings x 0.8: difference -1.605, relativity -1.281 eV
Couplings x 1.2: difference -2.084, relativity -1.319 eV
Finite Pb nucleus, 5.5 fm: 6s shift 13.6 meV
PbO2 model mass along a, c: 0.176, 0.269 m_e
Rough carrier density: 1e+21 cm^-3; k_F = 3.09 nm^-1
Band rise at k_F along a, c: 1.207, 0.836 eV
Thermal energy at 300 K: 0.0259 eV
```
